# Why heating shifts the phonon mean-free-path accumulation curve rigidly

## What goes wrong without the result

Suppose that an accumulation curve for a chip material has been computed at 300 K. It tells which share of the heat conduction is carried by phonons with free paths below any chosen length. The device runs at 450 K. In the model worked out below, the 300 K curve gives a share of 66 % for paths below 100 nm, whereas the correct share at 450 K is 73 %. An estimate of how strongly a small structure impedes heat flow inherits this error.

A new calculation at 450 K is unnecessary if the whole curve moves in a known way. Under conditions stated below, it slides along a logarithmic path axis without changing its shape, and the distance is fixed by the temperature ratio alone.

## Free paths and the accumulation function

Label the phonon modes of a crystal of volume $V$ by $i$. Mode $i$ has angular frequency $\omega_i$, group velocity $\mathbf v_i$, heat capacity $c_i$ and relaxation time $\tau_i$. A temperature gradient along $x$ is taken as steady and uniform over a free path.

In the relaxation-time approximation, drift down the gradient is balanced by relaxation of the energy excess $\delta e_i$ of the mode:

$$v_{ix}\,c_i\,\frac{dT}{dx}=-\frac{\delta e_i}{\tau_i}
\quad\Rightarrow\quad
\delta e_i=-c_i v_{ix}\tau_i\frac{dT}{dx}.$$

The heat flux is $(1/V)\sum_i v_{ix}\,\delta e_i$. Comparing it with Fourier's law, flux $=-k_x\,dT/dx$, gives

$$k_x=\frac1V\sum_i c_i v_{ix}^2\tau_i .$$

The free path of the mode is $\Lambda_i=|\mathbf v_i|\tau_i$. The normalised accumulation function is the share of $k_x$ that comes from modes with free path up to $\Lambda$:

$$\alpha(\Lambda,T)=\frac{\sum_{\Lambda_i\le\Lambda}c_i v_{ix}^2\tau_i}{\sum_i c_i v_{ix}^2\tau_i}.$$

It rises from 0 to 1. Temperature can enter through the weights and through the condition $\Lambda_i\le\Lambda$.

## Why heat capacities and rates become simple when hot

Let $x=\hbar\omega/k_BT$. The heat capacity of a harmonic mode is

$$\frac{c}{k_B}=\left(\frac{x/2}{\sinh(x/2)}\right)^2 .$$

For small $x$, $\sinh(x/2)\approx(x/2)(1+x^2/24)$, so that

$$\frac{c}{k_B}\approx\left(1+\frac{x^2}{24}\right)^{-2}\approx1-\frac{x^2}{12}.$$

The classical value $k_B$ is thus approached with a correction of second order in $1/T$.

For the scattering rates, consider three-phonon processes. Let mode $\omega$, with occupation $n$, decay into $\omega'$ and $\omega''$. The loss minus the gain is proportional to

$$n(1+n')(1+n'')-(1+n)n'n''=n(1+n'+n'')-n'n''.$$

With the partners held at equilibrium, the relaxation rate is the coefficient of $n$, which is $1+n'+n''$. If instead the mode absorbs $\omega'$ to form $\omega''=\omega+\omega'$, the balance is

$$nn'(1+n'')-(1+n)(1+n')n''=n(n'-n'')-(1+n')n'',$$

and the coefficient is $n'-n''$.

Now expand the Bose occupation. Since $e^x-1=x(1+x/2+x^2/6+\dots)$,

$$n=\frac1{e^x-1}=\frac1x-\frac12+\frac{x}{12}+\dots$$

In the decay factor, the two terms $-\tfrac12$ cancel the 1. In the absorption factor they cancel each other. Hence

$$1+n'+n''\approx\left(\frac1{x'}+\frac1{x''}\right)\left(1+\frac{x'x''}{12}\right),$$

$$n'-n''\approx\left(\frac1{x'}-\frac1{x''}\right)\left(1-\frac{x'x''}{12}\right).$$

The leading factors are proportional to $T$. If frequencies and coupling strengths do not change with temperature, so is each three-phonon rate. The corrections contain the frequencies of the *partners*: a low-frequency mode can have a non-classical rate if it scatters from high-frequency phonons.

## The scaling law

The assumptions are now:

- relaxation-time transport, with frequencies and velocities independent of $T$;
- heat capacity $k_B$ for every mode that carries heat;
- a total scattering rate $1/\tau_i=A_iT$ for every mode, where the positive $A_i$ may differ from mode to mode.

Then

$$\Lambda_i=\frac{|\mathbf v_i|}{A_iT},\qquad c_iv_{ix}^2\tau_i=\frac{k_Bv_{ix}^2}{A_iT}.$$

Insert these in $\alpha$. The factor $k_B/T$ is common to numerator and denominator and cancels. The condition $\Lambda_i\le\Lambda$ becomes $|\mathbf v_i|/A_i\le\Lambda T$. Therefore

$$\boxed{\alpha(\Lambda,T)=\frac{\sum_{|\mathbf v_i|/A_i\le\Lambda T}v_{ix}^2/A_i}{\sum_i v_{ix}^2/A_i}=F(\Lambda T)}$$

No temperature is left except in the product $\Lambda T$. The function $F$ belongs to one crystal and one direction of heat flow; its shape is not restricted by the argument.

Normalisation matters. The conductivity itself is $k_x\propto1/T$, so the accumulated conductivity $k_x\alpha$ also changes in height. It is $T$ times this quantity that depends on $\Lambda T$ alone.

## Reading the law as a shift

Since $\Lambda T_2=(\Lambda T_2/T_1)\,T_1$,

$$\alpha(\Lambda,T_2)=\alpha\!\left(\Lambda\frac{T_2}{T_1},\,T_1\right).$$

To read the hot curve at $\Lambda$, read the cold curve at the longer path $\Lambda T_2/T_1$. Let $\Lambda_p$ be the path below which a share $p$ of the conduction lies. Equal shares require equal products $\Lambda_pT$, so

$$\ln\Lambda_p(T_2)=\ln\Lambda_p(T_1)-\ln\frac{T_2}{T_1}.$$

The displacement is the same for every $p$, which is what a rigid shift means. Heating moves the curve to shorter paths.

The cancellation also shows what could be relaxed. A temperature factor common to all heat capacities would drop out. If all rates grew as $T^m$ with the same $m$, the variable would be $\Lambda T^m$. If all rates share some other common temperature factor, the shift is still rigid, but its size follows from that factor. In general the shift stops being rigid when the temperature dependence differs between modes.

A numerical trial shows both sides. Take 3000 modes with random velocity vectors, frequencies up to 20 THz and random coefficients $A_i$, and compare the shifted 300 K curve with the 450 K curve at 60 paths. With classical heat capacities the largest difference in $\alpha$ is at rounding level, about $10^{-16}$, for all three directions. The next two values are for heat flow along $x$ only. With quantum heat capacities the largest difference is 0.047. With classical heat capacities and an added boundary rate $|\mathbf v_i|/(20\ \text{nm})$ it is 0.064. These two values belong to this set of modes and to the 60 sampled paths; a much denser and wider set of paths gives 0.048 and 0.076.

## A model with a closed curve

Take three equal acoustic branches with $\omega=vk$ up to a top frequency $\omega_m$, and $1/\tau=B\omega^2T$. The number of modes per volume and frequency is $3\omega^2/(2\pi^2v^3)$, and the average of $v_x^2$ over directions is $v^2/3$. Thus

$$k=\int_0^{\omega_m}\frac{3\omega^2}{2\pi^2v^3}\,k_B\,\frac{v^2}{3}\,\frac{1}{B\omega^2T}\,d\omega
=\frac{k_B}{2\pi^2vBT}\int_0^{\omega_m}d\omega
=\frac{k_B\,\omega_m}{2\pi^2vBT}.$$

The factor $\omega^2$ from the mode count cancels the $\omega^2$ in the rate, so equal frequency intervals carry equal heat.

The free path $\Lambda(\omega)=v/(B\omega^2T)$ is shortest at the top frequency:

$$\Lambda_{\min}=\frac{v}{B\omega_m^2T},\qquad \Lambda(\omega)=\Lambda_{\min}\frac{\omega_m^2}{\omega^2}.$$

Paths up to $\Lambda$ belong to frequencies from $\omega_m\sqrt{\Lambda_{\min}/\Lambda}$ to $\omega_m$. Their share of the frequency range is their share of the heat:

$$\alpha=1-\sqrt{\frac{\Lambda_{\min}}{\Lambda}}\quad(\Lambda\ge\Lambda_{\min}),\qquad
\Lambda_p=\frac{\Lambda_{\min}}{(1-p)^2}.$$

Because $\Lambda_{\min}\propto1/T$, this is a function of $\Lambda T$, as required. A direct sum over a cubic grid of wavevectors, with 128 points from the origin to the cut-off along each half-axis, gives 0.9966 times the conductivity formula at 450 K. It reproduces $\alpha$ within 0.006 at five paths from 10 to 500 nm.

The missing share $1-\alpha$ falls only as $\Lambda^{-1/2}$: halving it takes a path four times as long. With $u=\omega/\omega_m$, the heat-weighted mean path would be $\int_0^1\Lambda_{\min}u^{-2}du$, which diverges at low frequency. In this model a percentile is therefore a usable measure of a typical path, and the mean is not.

## Numbers for 300 and 450 K

Choose $v=4$ km/s, $\omega_m/2\pi=5$ THz and $B=1.2\times10^{-18}$ s/K. Then $\omega_m=3.142\times10^{13}$ rad/s. At 300 K the top mode has

$$\frac1\tau=(1.2\times10^{-18})(3.142\times10^{13})^2(300)=3.55\times10^{11}\ \text{s}^{-1},$$

a lifetime of 2.81 ps, and $\Lambda_{\min}=(4000\ \text{m/s})(2.814\ \text{ps})=11.3$ nm. The conductivity is

$$k=\frac{(1.381\times10^{-23})(3.142\times10^{13})}{2\pi^2(4000)(1.2\times10^{-18})(300)}=15.3\ \text{W/(m K)}.$$

At 450 K both are divided by 1.5: $\Lambda_{\min}=7.5$ nm and $k=10.2$ W/(m K). The percentile paths follow from the factors $1/(1-p)^2=1.78,\ 4,\ 16,\ 100$:

| Share $p$ | 300 K | 450 K |
|---|---|---|
| 25 % | 20.0 nm | 13.3 nm |
| 50 % | 45.0 nm | 30.0 nm |
| 75 % | 180 nm | 120 nm |
| 90 % | 1126 nm | 751 nm |

Every row has the ratio 1.5. The shift is $\ln1.5=0.405$, or 0.176 decades.

At the fixed path 100 nm the shares are

$$1-\sqrt{0.1126}=0.664\ \text{(300 K)},\qquad 1-\sqrt{0.0751}=0.726\ \text{(450 K)}.$$

The 300 K curve reaches the same 0.726 at 150 nm. The larger share does not mean that short-path phonons conduct better when hot. Modes with paths below 100 nm supply $0.6645\times15.26\approx10.1$ W/(m K) at 300 K and $0.726\times10.2\approx7.4$ W/(m K) at 450 K. The remainder falls faster, from about 5.1 to 2.8 W/(m K), partly because heating moves some modes across the 100 nm mark.

## A layer of finite thickness

Boundaries add a rate that does not grow with $T$. As a simple estimate, add $v/d$ to every rate, where $d$ is the layer size. This is not a full solution of the transport equation in a film. The effective path obeys

$$\frac1{\Lambda_{\rm eff}}=\frac1\Lambda+\frac1d ,$$

so each contribution to $k$ is multiplied by $1/(1+\Lambda/d)$. With $\Lambda=\Lambda_{\min}/u^2$ and $a=\Lambda_{\min}/d$,

$$\frac{k_{\rm layer}}{k}=\int_0^1\frac{u^2}{u^2+a}\,du=1-a\int_0^1\frac{du}{u^2+a}=1-\sqrt a\,\arctan\frac1{\sqrt a}.$$

Since $a\propto1/(dT)$, the *relative* reduction depends only on $dT$. With $d$ held fixed, a hotter layer behaves, in this ratio, like a thicker one.

There are two limits. For a thick or hot layer, $a\ll1$ and the arctangent tends to $\pi/2$:

$$\frac{k_{\rm layer}}k\approx1-\frac\pi2\sqrt{\frac{\Lambda_{\min}}d}.$$

For a very thin layer, $a\gg1$. With $z=1/\sqrt a$ and $\arctan z\approx z-z^3/3$, the ratio becomes $z^2/3=d/(3\Lambda_{\min})$. Then

$$k_{\rm layer}\approx\frac{k_B\omega_m}{2\pi^2vBT}\cdot\frac{d\,B\omega_m^2T}{3v}=\frac{k_B\,\omega_m^3\,d}{6\pi^2v^2}.$$

Both $B$ and $T$ have cancelled: boundaries set all the paths, and the classical conductivity no longer depends on temperature.

For $d=300$ nm at 300 K, $a=0.0375$ and the ratio is 0.733. At 450 K it is 0.776. The layer conductivities are about 11.2 and 7.9 W/(m K), a fall by a factor 1.42 instead of 1.5.

The effective paths inside the layer do not shift rigidly. None can exceed $d$, which stays in place when the temperature changes. Their median falls by a factor 1.385 instead of 1.5.

## How far other effects move the median

The ratio of the median paths at 300 and 450 K shows how far the middle of the curve moves; the ideal law gives 1.5. A value near 1.5 does not by itself show that the shift is rigid, because other parts of the curve may move by different amounts. The strengths below are chosen for illustration.

**Quantum heat capacity.** The top mode has $x=0.80$ at 300 K and 0.53 at 450 K, so $c/k_B=0.948$ and 0.977. To first order, the weight at $u=\omega/\omega_m$ is $1-\epsilon u^2$, with $\epsilon=x^2/12$ taken at the top mode. The median frequency $u$ divides the heat equally:

$$(1-u)-\frac\epsilon3(1-u^3)=\frac12\left(1-\frac\epsilon3\right)
\quad\Rightarrow\quad u\approx\frac12-\frac\epsilon8 .$$

In the small term, $u^3$ was replaced by $1/8$. The median path $\Lambda_{\min}/u^2$ is then $4\Lambda_{\min}(1+\epsilon/2)$. Because $\epsilon$ is larger at 300 K, the ratio rises; the full sum gives 1.522.

**Bose occupations in the rates.** A separate model with three-phonon rates built from Bose factors, a coupling equal to the product of the three frequencies, constant speed and the quantum heat capacity gives 1.528. This value thus contains both quantum effects. Its difference from 1.522 is not the effect of the rates alone, because this model has a different hot-limit rate, proportional to $\omega^2(1-\omega/2\omega_m)$, and hence different weights. The largest difference in $\alpha$ after the ideal shift is 0.007 over the sampled paths, which start at about 1.3 times the shortest one and so leave out roughly the first quarter of the conduction. When $k_BT/\hbar\omega_m$ is doubled from 8 to 16, the difference falls by a factor 4.00, as expected for corrections in $1/T^2$.

**Defects.** Add a temperature-independent rate proportional to $\omega^4$, equal to 10 % of the phonon rate of the top mode at 300 K. The ratio becomes 1.512, slightly *above* 1.5, although this rate does not grow on heating. Two effects compete. Relative to the phonon rate, the total rate is multiplied by $1+\epsilon u^2$, now with $\epsilon=0.1\times300\ \text{K}/T$. The weights are again $1-\epsilon u^2$, which lengthens the median path by the factor $1+\epsilon/2$. The path at the median frequency is itself multiplied by $1-\epsilon/4$. The net factor is $1+\epsilon/4$, and

$$1.5\times\frac{1+0.1/4}{1+0.0667/4}=1.512 .$$

The closeness to 1.5 hides a change of shape. In units of its phonon rate at 300 K, the top mode's total rate grows from 1.1 to 1.6, so the shortest path falls only by a factor $1.6/1.1=1.455$.

**Four-phonon scattering.** Add a rate proportional to $\omega^2T^2$, equal to 10 % of the three-phonon rate at 300 K. It is 15 % at 450 K, and the ratio is $1.5\times1.15/1.10=1.568$. In this case the shift is still rigid, because all modes are affected equally, but its size is no longer $\ln(T_2/T_1)$.

**Anisotropy.** With sound speeds of 5.0 km/s along one axis and 3.5 km/s along the other two, and a rate and cut-off that depend on frequency alone, the conductivities differ by a factor 2.04. The median paths at 300 K are 50 nm for heat flow along the stiff axis and 43 nm along a soft one. The ratio between the two temperatures stays at 1.500. Anisotropy changes $F$, not the scaling.

## Beside real gallium oxide

The parameters are rough values in the regime of Ga2O3, a power-device material whose room-temperature conductivity is roughly 10 to 30 W/(m K), depending on direction. The model's 15 W/(m K) lies in that range, but its paths are not a computed Ga2O3 spectrum. The crystal has ten atoms in its primitive cell, hence 27 optical branches beside the three acoustic ones. If these have a typical frequency of 12 THz, a speed of 1 km/s and a lifetime of 1 ps at 300 K falling as $1/T$, then, with the cell density $(\omega_m/v)^3/6\pi^2$ of the model and their quantum heat capacity, they add 0.75 W/(m K) at 300 K and 0.59 at 450 K. With the acoustic heat capacity kept classical the median ratio becomes 1.525, and with it quantum as well, 1.546. The optical share of about 5 % is set by the chosen inputs and is not a property of Ga2O3: if short-path optical modes of the same frequency carried 20 % or 40 % of the heat at 300 K, the ratio would be about 1.61 or 1.72. Optical phonons also matter as scattering partners. When a 2.5 THz acoustic phonon absorbs a 12 THz phonon, the partners have $x'=1.9$ and $x''=2.3$ at 300 K, so the expansion in small $x$ is poor. The rate of this process grows by a factor 1.82 between 300 and 450 K, not 1.5. The factor depends strongly on the partner: it is 1.55 for a 4 THz and 2.40 for a 20 THz phonon. How much of the total scattering is of this kind is not determined here. If all of it were, with the same growth for every mode, the median path would shrink by 1.82. Real devices also contain thin layers, for which the 300 nm estimate gave 1.385.

Rescaling a bulk curve by $T_1/T_2$ is therefore justified, within the relaxation-time picture, when three-phonon scattering dominates, when frequencies, velocities and coupling strengths barely change between the two temperatures, and when both the heat carriers and their scattering partners have $\hbar\omega$ well below $k_BT$. For a material with many high-frequency optical branches, it is a first estimate, to be checked against a spectrum computed at the second temperature. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
temperatures: 300 K and 450 K, ratio 1.500
sound speed 4.0 km/s, top frequency 5.0 THz
rate coefficient B = 1.20e-18 s/K
log shift ln(T2/T1) = 0.4055, in decades 0.1761
-- at 300 K --
conductivity 15.26 W/(m K)
top mode: rate 3.553e+11 1/s, lifetime 2.814 ps
shortest path 11.26 nm
paths at 25, 50, 75, 90 %: 20.0, 45.0, 180.1, 1125.8 nm
share below 100 nm: 0.6645
top mode x = 0.800, heat capacity / k_B = 0.9483
layer 300 nm: conductivity / bulk = 0.7328
optical modes carry 0.754 W/(m K)
-- at 450 K --
conductivity 10.17 W/(m K)
top mode: rate 5.330e+11 1/s, lifetime 1.876 ps
shortest path 7.51 nm
paths at 25, 50, 75, 90 %: 13.3, 30.0, 120.1, 750.5 nm
share below 100 nm: 0.7260
top mode x = 0.533, heat capacity / k_B = 0.9766
layer 300 nm: conductivity / bulk = 0.7764
optical modes carry 0.592 W/(m K)
share below 150 nm at 300 K: 0.7260
lattice sum / formula for conductivity: 0.9966
-- random modes, largest gap after the predicted shift --
classical 2.2e-16, quantum heat 0.047, 20 nm boundary 0.064
-- Bose three-phonon model --
gap at example temperatures 0.0067
gap shrinks by factor 3.999 when temperature doubles (hot)
-- median path ratio 300 K / 450 K, ideal 1.500 --
quantum heat capacity only: 1.522
Bose heat capacity and acoustic rates: 1.528
optical modes also carry heat: 1.525
layer of 300 nm: 1.385
defect rate 10 % of top-mode rate at 300 K: 1.512
four-phonon rate 10 % at 300 K: 1.568
anisotropic speeds 5.0 and 3.5 km/s: 1.500
anisotropy: conductivity ratio 2.041, median paths at 300 K 50.0 and 43.1 nm
optical partner 12 THz, acoustic mode 2.5 THz: rate grows by 1.823
optical carriers: speed 1.0 km/s, lifetime 1.0 ps at 300 K
```
